**Local orbital-magnetisation marker against the k-space formula**

The program tests that the bulk-cell average of m(r) = Re⟨r| −(i/2)|H−μ| [[x,P],[y,P]] |r⟩ equals the k-space orbital magnetisation of a gapped two-dimensional crystal. Here H is the Hamiltonian, P the projector on states below the chemical potential μ, and x and y are positions; the electron charge is −1 and spin is left out. For a Haldane model in a trivial and a Chern phase, it asserts that markers from real-space diagonalization, on a periodic cluster and in the centre of an open flake, agree with a k-space sum over states. In the trivial phase both give −0.004461 eħ/m_e per cell, and the total moments of three open flakes give the same bulk coefficient. The program also asserts that the summed marker of a small flake equals −dE/dB, and that another operator ordering changes the site values but not the cell average. In the Chern phase the marker's slope with μ reproduces the Chern number 1, while a shift of μ at fixed P leaves the total moment of an open flake unchanged. A four-band model with random hoppings and two occupied bands tests the many-band formula. That μ is the physically correct offset in a Chern insulator is not asserted; the printed flake total only supports it.

## Check in Python

```python
"""
Result under test: the bulk-cell average of the local orbital-magnetisation marker
    m(r) = Re <r| -(i/2) |H-mu| [[x,P],[y,P]] |r>
equals the k-space orbital magnetisation of a gapped two-dimensional crystal
    M = Im Int d2k/(2 pi)^2 Sum_occ <d_x u| H_k + E - 2 mu |d_y u>.
H: Hamiltonian, P: projector on states below mu, Q = 1-P, x and y: positions,
u: cell-periodic Bloch states. Electron charge -1, Hartree atomic units, no spin.
Moments are in e*hbar/m_e (two Bohr magnetons), energies in hartree, lengths in bohr.
"""
import numpy as np
from scipy import constants as sc


def make_model(cell, tau, half_hops):
    """half_hops: {(n1,n2): T}, T[i,j] = amplitude from orbital j to i, n cells away."""
    hops = {}
    for n, T in half_hops.items():
        T = np.array(T, complex)
        hops[n] = hops.get(n, 0) + T
        if n != (0, 0):
            back = (-n[0], -n[1])
            hops[back] = hops.get(back, 0) + T.conj().T
    return {"cell": np.array(cell, float), "tau": np.array(tau, float), "hops": hops}


def haldane(a, t1, t2, phi, delta):
    cell = a * np.array([[1, 0], [0.5, np.sqrt(3) / 2]])
    tau = np.array([[0, 0], (cell[0] + cell[1]) / 3])
    loop = np.diag([t2 * np.exp(1j * phi), t2 * np.exp(-1j * phi)])
    b_from_a = np.array([[0, 0], [t1, 0]])
    half = {(0, 0): np.array([[delta, t1], [t1, -delta]]),
            (1, 0): loop + b_from_a.T,
            (-1, 1): loop,
            (0, -1): loop + b_from_a}
    return make_model(cell, tau, half)


def area(model):
    return np.linalg.det(model["cell"])


def bloch(model, frac, use_positions=True):
    """H_k and its two Cartesian k-derivatives at fractional k points."""
    k = frac @ (2 * np.pi * np.linalg.inv(model["cell"]).T)
    tau = model["tau"] if use_positions else 0 * model["tau"]
    between = tau[:, None, :] - tau[None, :, :]
    h, hx, hy = 0, 0, 0
    for n, T in model["hops"].items():
        d = np.array(n) @ model["cell"] + between
        term = T * np.exp(-1j * np.einsum("kc,ijc->kij", k, d))
        h = h + term
        hx = hx - 1j * d[..., 0] * term
        hy = hy - 1j * d[..., 1] * term
    return h, hx, hy


def k_space_moment(model, mu, n=60, drop_q=False):
    """Moment per cell: (empty-side part, occupied-side part), and band edges."""
    g = np.arange(n) / n
    frac = np.array([(p, q) for p in g for q in g])
    h, hx, hy = bloch(model, frac)
    e, u = np.linalg.eigh(h)
    ud = u.conj().transpose(0, 2, 1)
    vx, vy = ud @ hx @ u, ud @ hy @ u
    occ = e < mu
    assert np.all(occ.sum(1) == occ[0].sum())
    nb = e.shape[1]
    other = ~np.eye(nb, dtype=bool)[None]
    pair = occ[:, :, None] & (other if drop_q else ~occ[:, None, :])
    gap = np.where(pair, e[:, :, None] - e[:, None, :], 1.0)
    curv = np.where(pair, (vx * vy.transpose(0, 2, 1)).imag / gap**2, 0.0)
    empty_part = (curv * (e[:, None, :] - mu)).sum() / n**2
    occ_part = (curv * (e[:, :, None] - mu)).sum() / n**2
    return np.array([empty_part, occ_part]), (e[occ].max(), e[~occ].min())


def chern_number(model, n=30):
    """Lowest band, from phases of link products around k-space plaquettes."""
    g = np.arange(n) / n
    frac = np.array([(p, q) for p in g for q in g])
    u = np.linalg.eigh(bloch(model, frac, False)[0])[1][:, :, 0].reshape(n, n, -1)
    u1, u2 = np.roll(u, -1, 0), np.roll(u, -1, 1)
    u12 = np.roll(u1, -1, 1)

    def link(p, q):
        return (p.conj() * q).sum(-1)
    loop = link(u, u1) * link(u1, u12) * link(u12, u2) * link(u2, u)
    return -np.angle(loop).sum() / (2 * np.pi)


def real_space(model, L, periodic):
    """Hamiltonian of L x L cells, site positions, pair separations r_i - r_j."""
    nb = len(model["tau"])
    H = np.zeros((L * L * nb, L * L * nb), complex)
    for (d1, d2), T in model["hops"].items():
        for p in range(L):
            for q in range(L):
                p2, q2 = p + d1, q + d2
                if periodic:
                    p2, q2 = p2 % L, q2 % L
                elif not (0 <= p2 < L and 0 <= q2 < L):
                    continue
                i, j = (p2 * L + q2) * nb, (p * L + q) * nb
                H[i:i + nb, j:j + nb] += T
    index = np.array([(p, q) for p in range(L) for q in range(L) for _ in range(nb)])
    tau = np.tile(model["tau"], (L * L, 1))
    dn = index[:, None, :] - index[None, :, :]
    if periodic:
        dn = (dn + L // 2) % L - L // 2
    sep = dn @ model["cell"] + tau[:, None, :] - tau[None, :, :]
    return H, index @ model["cell"] + tau, sep[..., 0], sep[..., 1]


def solve(H, mu):
    e, v = np.linalg.eigh(H)
    occ = e < mu
    return e, v, occ, v[:, occ] @ v[:, occ].conj().T


def marker(e, v, occ, P, dx, dy, mu):
    """Site-resolved marker: (empty-side part, occupied-side part)."""
    X, Y = dx * P, dy * P
    XY = X @ Y
    comm = XY - XY.conj().T       # X and Y are anti-Hermitian: (XY)^dagger = YX
    parts = []
    for sel, sign in ((~occ, 1), (occ, -1)):
        w = v[:, sel]
        A = (w * (sign * (e[sel] - mu))) @ w.conj().T
        parts.append(0.5 * np.einsum("ij,ji->i", A, comm).imag)
    return np.array(parts)


def rxv_density(H, P, pos, dx, dy):
    """Site-resolved -(1/2) r x v, with v = i[H, r]."""
    jx = np.einsum("ij,ji->i", -1j * H * dx, P).real
    jy = np.einsum("ij,ji->i", -1j * H * dy, P).real
    return -0.5 * (pos[:, 0] * jy - pos[:, 1] * jx)


def centre(L, nb):
    start = ((L // 2) * L + L // 2) * nb
    return slice(start, start + nb)


# ---------------- model parameters ----------------
a, t1, t2, phi = 5.0, 0.1, 0.03, np.pi / 3
mu, mu_b = -0.03, -0.06
delta_triv, delta_chern = 0.25, 0.02
triv = haldane(a, t1, t2, phi, delta_triv)
cher = haldane(a, t1, t2, phi, delta_chern)
Ac = area(triv)
print(f"lattice constant {a:.1f} bohr, cell area {Ac:.4f} bohr^2")
print(f"t1 {t1:.2f}, t2 {t2:.2f} hartree, phase {np.degrees(phi):.0f} degrees")
print(f"site energy +-Delta: trivial {delta_triv:.2f}, Chern {delta_chern:.2f} hartree")
print(f"chemical potential mu {mu:.2f} hartree, second value {mu_b:.2f} hartree")
print("moments below in e*hbar/m_e per cell unless stated")

# ---------------- trivial phase ----------------
kt, edges = k_space_moment(triv, mu)
Mt = kt.sum()
print(f"TRIVIAL band edges {edges[0]:.4f}, {edges[1]:.4f} hartree")
print(f"k-space: empty side {kt[0]:.6f}, occupied side {kt[1]:.6f}, sum {Mt:.6f}")
assert abs(Mt) > 1e-3

Lp = 21
H, pos, dx, dy = real_space(triv, Lp, True)
e, v, occ, P = solve(H, mu)
mk = marker(e, v, occ, P, dx, dy, mu)
cell = mk[:, centre(Lp, 2)]
print(f"periodic {Lp}x{Lp} marker: empty {cell[0].sum():.6f}, "
      f"occupied {cell[1].sum():.6f}, sum {cell.sum():.6f}")
print(f"  site A {cell[:, 0].sum():.6f}, site B {cell[:, 1].sum():.6f}")
# remaining error: tails of P cut at half the cluster width
assert np.all(np.abs(cell.sum(1) - kt) < 1e-5)

# another operator ordering: other site values, same cell average
X, Y = dx * P, dy * P
Hm = H - mu * np.eye(len(H))
PX, YP = P @ X, Y @ P
other_order = -(np.einsum("ij,ji->i", PX @ Hm, YP)
                + np.einsum("ij,ji->i", Hm @ PX, YP)).imag
oc = other_order[centre(Lp, 2)]
print(f"other ordering: site A {oc[0]:.6f}, site B {oc[1]:.6f}, sum {oc.sum():.6f}")
assert abs(oc.sum() - Mt) < 1e-5
assert abs(oc[0] - cell[:, 0].sum()) > 1e-4

# open flakes: total moment from its definition, and the marker inside
totals = []
for L in (12, 16, 20):
    H, pos, dx, dy = real_space(triv, L, False)
    e, v, occ, P = solve(H, mu)
    assert occ.sum() == L * L and e[~occ].min() - e[occ].max() > 0.1
    dens = rxv_density(H, P, pos, dx, dy)
    totals.append(dens.sum())
    print(f"open {L}x{L} flake: total moment per cell {dens.sum() / L**2:.6f}")
mk = marker(e, v, occ, P, dx, dy, mu).sum(0)
print(f"gap of the {L}x{L} flake {e[~occ].min() - e[occ].max():.4f} hartree")
print(f"total moment of that flake: r x v {dens.sum():.6f}, marker {mk.sum():.6f} e*hbar/m_e")
assert abs(mk.sum() - dens.sum()) < 1e-7
c = centre(L, 2)
print(f"its central cell: marker {mk[c].sum():.6f}, r x v density {abs(dens[c].sum()):.1e}")
assert abs(mk[c].sum() - Mt) < 1e-5
assert abs(dens[c].sum()) < 1e-5
bulk_coeff = (totals[2] - 2 * totals[1] + totals[0]) / 32
edge_coeff = (totals[2] - totals[0]) / 8 - 32 * bulk_coeff
print(f"fit-free size analysis: L^2 coefficient {bulk_coeff:.6f}, L coefficient {edge_coeff:.6f}")
assert abs(bulk_coeff - Mt) < 1e-5

# sign and size of the moment from the energy in a weak field (Peierls phases)
H, pos, dx, dy = real_space(triv, 6, False)
e, v, occ, P = solve(H, mu)
x, y = pos.T
flux = np.outer(y, x) - np.outer(x, y)      # y_i x_j - x_i y_j
B = 1e-5


def energy(field):
    return np.linalg.eigvalsh(H * np.exp(-0.5j * field * flux))[:occ.sum()].sum()


m_field = -(energy(B) - energy(-B)) / (2 * B)
m_mark = marker(e, v, occ, P, dx, dy, mu).sum()
print(f"6x6 flake: -dE/dB {m_field:.6f}, summed marker {m_mark:.6f} e*hbar/m_e")
assert abs(m_field - m_mark) < 1e-5

# ---------------- Chern phase ----------------
kc, edges = k_space_moment(cher, mu)
kc_b, _ = k_space_moment(cher, mu_b)
C = chern_number(cher)
print(f"CHERN band edges {edges[0]:.4f}, {edges[1]:.4f} hartree")
print(f"Chern number: Chern phase {C:.4f}, trivial phase {abs(chern_number(triv)):.4f}")
assert abs(abs(C) - 1) < 1e-8 and abs(chern_number(triv)) < 1e-8
H, pos, dx, dy = real_space(cher, Lp, True)
e, v, occ, P = solve(H, mu)
c = centre(Lp, 2)
m1 = marker(e, v, occ, P, dx, dy, mu)[:, c].sum()
m2 = marker(e, v, occ, P, dx, dy, mu_b)[:, c].sum()
print(f"at mu {mu:.2f}: k-space {kc.sum():.6f}, periodic marker {m1:.6f}")
print(f"at mu {mu_b:.2f}: k-space {kc_b.sum():.6f}, periodic marker {m2:.6f}")
slope = 2 * np.pi * (m1 - m2) / (mu - mu_b) / Ac
print(f"2 pi dM/dmu from the marker {slope:.5f}")
# tails of P are longer here because the gap is smaller
assert abs(m1 - kc.sum()) < 1e-4 and abs(m2 - kc_b.sum()) < 1e-4
assert abs(slope - C) < 1e-3

L = 22
H, pos, dx, dy = real_space(cher, L, False)
e, v, occ, P = solve(H, mu)
f1 = marker(e, v, occ, P, dx, dy, mu).sum(0)
f2 = marker(e, v, occ, P, dx, dy, mu_b).sum(0)     # same P, shifted mu
c = centre(L, 2)
print(f"open {L}x{L} flake, central cell marker {f1[c].sum():.6f}")
print(f"  level spacing at mu {e[~occ].min() - e[occ].max():.5f} hartree")
print(f"  total moment per cell {f1.sum() / L**2:.6f}")
print(f"  shift of mu at fixed P: central cell changes by {f2[c].sum() - f1[c].sum():.6f},")
print(f"  whole flake by {abs(f2.sum() - f1.sum()):.1e} e*hbar/m_e")
assert abs(f1[c].sum() - kc.sum()) < 5e-4
assert abs(f2.sum() - f1.sum()) < 1e-7
assert abs(f2[c].sum() - f1[c].sum() - C * Ac * (mu_b - mu) / (2 * np.pi)) < 5e-4

# ---------------- four bands, two occupied, random hoppings ----------------
rng = np.random.default_rng(7)


def rand():
    return 0.01 * (rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4)))


half = {(0, 0): np.diag([-0.30, -0.25, 0.25, 0.35]),
        (1, 0): rand(), (0, 1): rand(), (1, 1): rand()}
four = make_model(a * np.eye(2), a * rng.random((4, 2)), half)
k4, edges = k_space_moment(four, 0.0)
k4_full, _ = k_space_moment(four, 0.0, drop_q=True)
N4 = 13
H, pos, dx, dy = real_space(four, N4, True)
e, v, occ, P = solve(H, 0.0)
m4 = marker(e, v, occ, P, dx, dy, 0.0)[:, centre(N4, 4)].sum()
print(f"FOUR BANDS band edges {edges[0]:.4f}, {edges[1]:.4f} hartree")
print(f"k-space with Q {k4.sum():.7f}, without Q {k4_full.sum():.7f}, marker {m4:.7f}")
assert occ.sum() == 2 * N4**2
assert abs(k4.sum() - k4_full.sum()) < 1e-8
assert abs(m4 - k4.sum()) < 1e-3 * abs(k4.sum())

# ---------------- conversions of the main result ----------------
unit_moment = sc.e * sc.hbar / sc.m_e
bohr = sc.physical_constants["Bohr radius"][0]
mu_bohr = sc.physical_constants["Bohr magneton"][0]
for name, val in (("trivial", Mt), ("Chern", kc.sum())):
    print(f"{name}: M {val / Ac:.4e} a.u. = {val / Ac * unit_moment / bohr**2:.4e} A,"
          f" {val * unit_moment / mu_bohr:.5f} Bohr magnetons per cell")
print("every check passed")
```

It prints:

```
lattice constant 5.0 bohr, cell area 21.6506 bohr^2
t1 0.10, t2 0.03 hartree, phase 60 degrees
site energy +-Delta: trivial 0.25, Chern 0.02 hartree
chemical potential mu -0.03 hartree, second value -0.06 hartree
moments below in e*hbar/m_e per cell unless stated
TRIVIAL band edges -0.1600, 0.0700 hartree
k-space: empty side -0.025352, occupied side 0.020891, sum -0.004461
periodic 21x21 marker: empty -0.025352, occupied 0.020891, sum -0.004461
  site A -0.023723, site B 0.019262
other ordering: site A -0.000263, site B -0.004197, sum -0.004461
open 12x12 flake: total moment per cell -0.003635
open 16x16 flake: total moment per cell -0.003836
open 20x20 flake: total moment per cell -0.003958
gap of the 20x20 flake 0.2366 hartree
total moment of that flake: r x v -1.583392, marker -1.583392 e*hbar/m_e
its central cell: marker -0.004461, r x v density 1.4e-08
fit-free size analysis: L^2 coefficient -0.004461, L coefficient 0.010237
6x6 flake: -dE/dB -0.103083, summed marker -0.103083 e*hbar/m_e
CHERN band edges -0.1292, 0.0670 hartree
Chern number: Chern phase 1.0000, trivial phase 0.0000
at mu -0.03: k-space -0.008624, periodic marker -0.008624
at mu -0.06: k-space -0.111998, periodic marker -0.111998
2 pi dM/dmu from the marker 1.00000
open 22x22 flake, central cell marker -0.008624
  level spacing at mu 0.00783 hartree
  total moment per cell -0.009484
  shift of mu at fixed P: central cell changes by -0.103374,
  whole flake by 5.4e-14 e*hbar/m_e
FOUR BANDS band edges -0.1735, 0.1589 hartree
k-space with Q 0.0008778, without Q 0.0008778, marker 0.0008778
trivial: M -2.0602e-04 a.u. = -1.3646e-06 A, -0.00892 Bohr magnetons per cell
Chern: M -3.9831e-04 a.u. = -2.6382e-06 A, -0.01725 Bohr magnetons per cell
every check passed
```
